# Second-Order Singles Energy and the Dual-Basis Correction to SCF: a program that tests the result

```python
"""
Second-order singles energy of a determinant that is not Hartree-Fock:
    E_S = sum_ia |F_ia|^2 / (e_i - e_a)      (spin orbitals)
        = 2 sum_ia F_ia^2 / (e_i - e_a)      (closed shell, spatial orbitals)
F   : Fock matrix built from the density of the determinant itself
i,a : occupied and virtual orbitals that diagonalize F within each block
e   : the eigenvalues of these two blocks
Use: correction of a small-basis SCF energy towards a larger, nested basis.
Energies are in rydberg: pyscf integrals (hartree) are multiplied by 2.
"""
import numpy as np
from scipy import constants, linalg
from pyscf import gto, scf


def semicanonical(fock, occ):
    """Diagonalize fock separately in the occupied and the virtual space."""
    vir = linalg.null_space(occ.T)
    e_occ, u_occ = np.linalg.eigh(occ.T @ fock @ occ)
    e_vir, u_vir = np.linalg.eigh(vir.T @ fock @ vir)
    return occ @ u_occ, vir @ u_vir, e_occ, e_vir


def singles_terms(fock, occ):
    """Matrix of F_ia^2/(e_i-e_a), without any spin factor."""
    o, v, e_occ, e_vir = semicanonical(fock, occ)
    return (o.T @ fock @ v)**2 / (e_occ[:, None] - e_vir[None, :])


# ---------------------------------------------------------------
# Many-body test: explicit fermion matrices, 3 electrons in 6 spin orbitals
# ---------------------------------------------------------------
rng = np.random.default_rng(7)
n_so, n_el = 6, 3
lower, sign, unit = np.array([[0., 1.], [0., 0.]]), np.diag([1., -1.]), np.eye(2)
ann = []
for p in range(n_so):
    matrix = np.eye(1)
    for q in range(n_so):
        matrix = np.kron(matrix, sign if q < p else lower if q == p else unit)
    ann.append(matrix)
cre = [m.T for m in ann]

noise = 0.2 * rng.normal(size=(n_so, n_so))
h_model = np.diag([-3., -2.5, -2., 1., 1.5, 2.]) + (noise + noise.T) / 2
v_model = 0.2 * rng.normal(size=(n_so,) * 4)
v_model = v_model - v_model.transpose(1, 0, 2, 3)
v_model = v_model - v_model.transpose(0, 1, 3, 2)
v_model = (v_model + v_model.transpose(2, 3, 0, 1)) / 4


def one_body(matrix):
    return sum(matrix[p, q] * cre[p] @ ann[q]
               for p in range(n_so) for q in range(n_so))


H_model = one_body(h_model)
for p in range(n_so):
    for q in range(n_so):
        for r in range(n_so):
            for s in range(n_so):
                if p != q and r != s:
                    H_model += (0.25 * v_model[p, q, r, s]
                                * (cre[p] @ cre[q]) @ (ann[s] @ ann[r]))

F_model = h_model + np.einsum('piqi->pq', v_model[:, :n_el, :, :n_el])
F_block = F_model.copy()
F_block[:n_el, n_el:] = 0
F_block[n_el:, :n_el] = 0
vacuum = np.zeros(2**n_so)
vacuum[0] = 1
determinant = cre[0] @ cre[1] @ cre[2] @ vacuum
for i in range(n_el):
    for a in range(n_el, n_so):
        excited = cre[a] @ ann[i] @ determinant
        assert abs(excited @ H_model @ determinant - F_model[a, i]) < 1e-12

H0_model = one_body(F_block)
number = np.diag(one_body(np.eye(n_so)))
sector = np.ix_(np.abs(number - n_el) < 0.5, np.abs(number - n_el) < 0.5)
H0_sec, V_sec = H0_model[sector], (H_model - H0_model)[sector]
e_det = determinant @ H0_model @ determinant
assert abs(np.linalg.eigvalsh(H0_sec)[0] - e_det) < 1e-10


def ground(lam):
    return np.linalg.eigvalsh(H0_sec + lam * V_sec)[0]


step = 2e-3
second_numeric = (ground(step) + ground(-step) - 2 * ground(0.)) / (2 * step**2)
occ_model = np.eye(n_so)[:, :n_el]
singles_model = singles_terms(F_model, occ_model).sum()
o, v, eo, ev = semicanonical(F_model, occ_model)
v_oovv = np.einsum('pqrs,pi,qj,ra,sb->ijab', v_model, o, o, v, v, optimize=True)
gaps = (eo[:, None, None, None] + eo[None, :, None, None]
        - ev[None, None, :, None] - ev[None, None, None, :])
doubles_model = 0.25 * np.sum(v_oovv**2 / gaps)
# tolerance: fourth-order term times step^2, plus rounding
assert abs(second_numeric - singles_model - doubles_model) < 2e-5
assert abs(singles_model) > 1e-3

# ---------------------------------------------------------------
# Sr atom: small basis nested in a target basis
# ---------------------------------------------------------------
exponents = [0.02 * 2**k for k in range(10)]
small_exponents = exponents[::2]
d_exponent = 0.5


def run_atom(exps, d_exps):
    shells = [[l, [x, 1.0]] for l in (0, 1) for x in exps]
    shells += [[2, [x, 1.0]] for x in d_exps]
    mol = gto.M(atom='Sr 0 0 0', basis={'Sr': shells}, ecp={'Sr': 'lanl2dz'},
                spin=0, verbose=0)
    mf = scf.RHF(mol)
    mf.conv_tol, mf.conv_tol_grad, mf.max_cycle = 1e-11, 1e-7, 200
    return mol, mf


mol_s, mf_s = run_atom(small_exponents, [])
mf_s.kernel()
mol_t, mf_t = run_atom(exponents, [d_exponent])
assert mf_s.converged and mol_s.nelectron == 10 and mol_t.nelectron == 10
n_occ = mol_s.nelectron // 2

# work in the symmetrically orthonormalized target basis
overlap = mol_t.intor('int1e_ovlp')
s_val, s_vec = np.linalg.eigh(overlap)
x_half = (s_vec * np.sqrt(s_val)) @ s_vec.T
x_inv = (s_vec / np.sqrt(s_val)) @ s_vec.T
h = 2 * x_inv @ mf_t.get_hcore() @ x_inv
eri = 2 * mol_t.intor('int2e')
for _ in range(4):
    eri = np.tensordot(eri, x_inv, axes=(0, 0))


def mean_field(P):
    return (np.einsum('pqrs,rs->pq', eri, P)
            - 0.5 * np.einsum('prqs,rs->pq', eri, P))


def density(occ):
    return 2 * occ @ occ.T


def energy(P):
    return np.sum(P * (h + 0.5 * mean_field(P)))


# embedding of the small-basis orbitals; exact because the bases are nested
cross = gto.intor_cross('int1e_ovlp', mol_t, mol_s)
C_small = x_inv @ cross @ mf_s.mo_coeff
assert np.abs(C_small.T @ C_small - np.eye(C_small.shape[1])).max() < 1e-8
occ_small, vir_small = C_small[:, :n_occ], C_small[:, n_occ:]
P_small = density(occ_small)
E_small = 2 * mf_s.e_tot
assert abs(energy(P_small) - E_small) < 1e-7

mf_t.kernel(dm0=x_inv @ P_small @ x_inv)
assert mf_t.converged
E_target = 2 * mf_t.e_tot
occ_target = (x_half @ mf_t.mo_coeff)[:, :n_occ]
assert abs(energy(density(occ_target)) - E_target) < 1e-7
true_gap = E_target - E_small
assert true_gap < 0

# Brillouin zeros inside the small basis, couplings only to added functions
F = h + mean_field(P_small)
o, v, eo, ev = semicanonical(F, occ_small)
F_ov = o.T @ F @ v
inside = np.abs(occ_small.T @ F @ vir_small).max()
coupling_norm = np.linalg.norm(F_ov)
assert inside < 1e-5 and coupling_norm > 1e-3
assert np.abs(eo - 2 * mf_s.mo_energy[:n_occ]).max() < 1e-6
is_d = np.array([lab[2][-1] == 'd' for lab in mol_t.ao_labels(fmt=None)])
assert is_d.sum() == 5
d_coupling = np.abs((F @ occ_small)[is_d]).max()
assert d_coupling < 1e-5

# singles energy; it vanishes for the target Hartree-Fock determinant
terms = 2 * singles_terms(F, occ_small)
E_S = terms.sum()
F_target = h + mean_field(density(occ_target))
assert abs(2 * singles_terms(F_target, occ_target).sum()) < 1e-9
assert abs(E_S - true_gap) < 0.5 * abs(true_gap)

# orbitals that diagonalize the bare h in each block: linear equation needed
o_h, v_h, _, _ = semicanonical(h, occ_small)
F_oo, F_vv, F_vo = o_h.T @ F @ o_h, v_h.T @ F @ v_h, v_h.T @ F @ o_h
amplitudes = linalg.solve_sylvester(F_vv, -F_oo, -F_vo)
E_linear = 2 * np.sum(F_vo * amplitudes)
assert abs(E_linear - E_S) < 1e-8
E_naive = 2 * np.sum(F_vo**2 / (np.diag(F_oo)[None, :] - np.diag(F_vv)[:, None]))
assert abs(E_naive - E_S) > 0.01 * abs(E_S)

# one diagonalization of F: differs from E_S first at fourth order in F_ia
proj = occ_small @ occ_small.T
rest = np.eye(len(h)) - proj
F_diag_blocks = proj @ F @ proj + rest @ F @ rest
F_off = F - F_diag_blocks
trace_PF = np.sum(P_small * F)


def band_change(lam):
    levels = np.linalg.eigvalsh(F_diag_blocks + lam * F_off)
    return 2 * levels[:n_occ].sum() - trace_PF


excess = [band_change(lam) / lam**2 - E_S for lam in (0.4, 0.2)]
order_ratio = excess[0] / excess[1]
assert abs(order_ratio - 4) < 0.2
E_diag = band_change(1.0)
P_new = density(np.linalg.eigh(F)[1][:, :n_occ])
change = P_new - P_small
remainder = 0.5 * np.sum(change * mean_field(change))
E_new = energy(P_new)
assert abs(E_new - E_small - E_diag - remainder) < 1e-8
assert E_new > E_target - 1e-8


# second-order SCF energy including the response of the Fock matrix
def rotation_expansion(occ):
    fock = h + mean_field(density(occ))
    o, v, eo, ev = semicanonical(fock, occ)
    ovov = np.einsum('pqrs,pi,qa,rj,sb->iajb', eri, o, v, o, v, optimize=True)
    oovv = np.einsum('pqrs,pi,qj,ra,sb->ijab', eri, o, o, v, v, optimize=True)
    size = o.shape[1] * v.shape[1]
    M = (16 * ovov - 4 * oovv.transpose(0, 2, 1, 3)
         - 4 * ovov.transpose(0, 3, 2, 1)).reshape(size, size)
    M = M + np.diag(4 * (ev[None, :] - eo[:, None]).ravel())
    g = 4 * (o.T @ fock @ v).ravel()
    return o, v, g, M


def coupled_energy(occ):
    _, _, g, M = rotation_expansion(occ)
    return -0.5 * g @ np.linalg.solve(M, g)


o_r, v_r, g_r, M_r = rotation_expansion(occ_small)
assert np.linalg.eigvalsh(M_r)[0] > 0
E_coupled = coupled_energy(occ_small)
# derivatives of the energy along one rotation, by finite differences
fock_gap = (ev[None, :] - eo[:, None]).ravel()
kappa = -g_r / fock_gap
kappa /= np.linalg.norm(kappa)
K = np.zeros_like(h)
K[n_occ:, :n_occ] = kappa.reshape(n_occ, -1).T
K[:n_occ, n_occ:] = -kappa.reshape(n_occ, -1)
frame = np.hstack([o_r, v_r])


def rotated_energy(angle):
    return energy(density((frame @ linalg.expm(angle * K))[:, :n_occ]))


t = 1e-3
e_plus, e_zero, e_minus = rotated_energy(t), rotated_energy(0.), rotated_energy(-t)
slope, curvature = g_r @ kappa, kappa @ M_r @ kappa
# tolerances: truncation of order t^2 and cancellation between energies
assert abs((e_plus - e_minus) / (2 * t) - slope) < 1e-3 * abs(slope)
assert abs((e_plus + e_minus - 2 * e_zero) / t**2 - curvature) < 1e-3 * curvature

# references close to target Hartree-Fock; both signs cancel the cubic term
u, _, wt = np.linalg.svd(occ_target.T @ occ_small)
aligned = occ_small @ (u @ wt).T
sum_true = sum_singles = sum_coupled = 0.0
closeness = 0.02
for s in (closeness, -closeness):
    near = np.linalg.qr(occ_target + s * (aligned - occ_target))[0]
    P_near = density(near)
    sum_true += energy(density(occ_target)) - energy(P_near)
    sum_singles += 2 * singles_terms(h + mean_field(P_near), near).sum()
    sum_coupled += coupled_energy(near)
ratio_singles, ratio_coupled = sum_singles / sum_true, sum_coupled / sum_true
assert abs(ratio_coupled - 1) < 2e-3
assert abs(ratio_singles - 1) > 5 * abs(ratio_coupled - 1)

# ---------------------------------------------------------------
# Numbers for the text
# ---------------------------------------------------------------
ev_per_ry = constants.value('Rydberg constant times hc in eV')
best = np.argmin(terms[0])
print("Model, 3 electrons in 6 spin orbitals (model energy units)")
print(f"  singles formula                  {singles_model:.6f}")
print(f"  doubles formula                  {doubles_model:.6f}")
print(f"  second order, numerical          {second_numeric:.6f}")
print("Sr atom, RHF, LANL2DZ core potential, 10 electrons")
print("  target s,p exponents (bohr^-2)  ", " ".join(f"{x:.2f}" for x in exponents))
print("  small s,p exponents (bohr^-2)   ", " ".join(f"{x:.2f}" for x in small_exponents))
print(f"  d exponent, target only          {d_exponent:.2f} bohr^-2")
print(f"  basis functions small, target    {mol_s.nao}, {mol_t.nao}")
print(f"  E_small                          {E_small:.6f} Ry")
print(f"  E_target                         {E_target:.6f} Ry")
print(f"  true gap E_target-E_small        {true_gap:.6f} Ry")
print(f"  largest F_ia, small virtuals     {inside:.1e} Ry")
print(f"  largest F coupling to d          {d_coupling:.1e} Ry")
print(f"  norm of F_ia, all virtuals       {coupling_norm:.6f} Ry")
print(f"  e(4s), e(4p), e(5s)              {eo[0]:.6f}, {eo[1]:.6f}, {eo[4]:.6f} Ry")
print(f"  lowest virtual e_a               {ev[0]:.6f} Ry")
print("Largest single term of the 4s orbital")
print(f"  |F_ia|                           {abs(F_ov[0, best]):.6f} Ry")
print(f"  e_a                              {ev[best]:.6f} Ry")
print(f"  2 F_ia^2/(e_i-e_a)               {terms[0, best]:.6f} Ry")
print("Singles energy by shell")
print(f"  4s                               {terms[0].sum():.6f} Ry")
print(f"  4p (three orbitals)              {terms[1:4].sum():.6f} Ry")
print(f"  5s                               {terms[4].sum():.6f} Ry")
print(f"  total E_S                        {E_S:.6f} Ry")
print(f"  linear equation, other orbitals  {E_linear:.6f} Ry")
print(f"  diagonal denominators, wrong     {E_naive:.6f} Ry")
print("Comparison of corrections")
print(f"  E_small+E_S                      {E_small + E_S:.6f} Ry")
print(f"  error of E_small+E_S             {E_small + E_S - E_target:.6f} Ry")
print(f"  E_S/true gap                     {E_S / true_gap:.4f}")
print(f"  one diagonalization              {E_diag:.6f} Ry")
print(f"  its omitted quadratic term       {remainder:.6f} Ry")
print(f"  energy of new density - E_target {E_new - E_target:.6f} Ry")
print(f"  coupled second order             {E_coupled:.6f} Ry")
print(f"  coupled/true gap                 {E_coupled / true_gap:.4f}")
print(f"  excess ratio on halving F_ia     {order_ratio:.4f}")
print("Reference close to target Hartree-Fock")
print(f"  fraction of the displacement     {closeness:.2f}")
print(f"  singles/true lowering            {ratio_singles:.4f}")
print(f"  coupled/true lowering            {ratio_coupled:.4f}")
print("Main results in eV")
print(f"  true gap                         {true_gap * ev_per_ry:.4f} eV")
print(f"  E_S                              {E_S * ev_per_ry:.4f} eV")
print("done: every assertion held")
```

It prints:

```
Model, 3 electrons in 6 spin orbitals (model energy units)
  singles formula                  -0.223185
  doubles formula                  -0.013799
  second order, numerical          -0.236984
Sr atom, RHF, LANL2DZ core potential, 10 electrons
  target s,p exponents (bohr^-2)   0.02 0.04 0.08 0.16 0.32 0.64 1.28 2.56 5.12 10.24
  small s,p exponents (bohr^-2)    0.02 0.08 0.32 1.28 5.12
  d exponent, target only          0.50 bohr^-2
  basis functions small, target    20, 45
  E_small                          -59.161891 Ry
  E_target                         -60.220008 Ry
  true gap E_target-E_small        -1.058117 Ry
  largest F_ia, small virtuals     5.2e-10 Ry
  largest F coupling to d          1.5e-15 Ry
  norm of F_ia, all virtuals       3.565534 Ry
  e(4s), e(4p), e(5s)              -3.821611, -2.261705, -0.359740 Ry
  lowest virtual e_a               0.027404 Ry
Largest single term of the 4s orbital
  |F_ia|                           1.538597 Ry
  e_a                              27.004150 Ry
  2 F_ia^2/(e_i-e_a)               -0.153591 Ry
Singles energy by shell
  4s                               -0.373893 Ry
  4p (three orbitals)              -0.607423 Ry
  5s                               -0.035505 Ry
  total E_S                        -1.016822 Ry
  linear equation, other orbitals  -1.016822 Ry
  diagonal denominators, wrong     -1.091211 Ry
Comparison of corrections
  E_small+E_S                      -60.178713 Ry
  error of E_small+E_S             0.041295 Ry
  E_S/true gap                     0.9610
  one diagonalization              -1.001647 Ry
  its omitted quadratic term       -0.046173 Ry
  energy of new density - E_target 0.010296 Ry
  coupled second order             -1.067284 Ry
  coupled/true gap                 1.0087
  excess ratio on halving F_ia     3.9787
Reference close to target Hartree-Fock
  fraction of the displacement     0.02
  singles/true lowering            0.9367
  coupled/true lowering            1.0000
Main results in eV
  true gap                         -14.3964 eV
  E_S                              -13.8346 eV
done: every assertion held
```
